**Most effective Shockley-Read-Hall trap level**

At fixed carrier densities n and p and fixed capture coefficients Cn (electrons) and Cp (holes), the net trap rate |R| is largest at Et = Ei + (kT/2) ln(Cp/Cn), where Ei is the intrinsic Fermi level and np must differ from ni². The program builds the rate from capture, detailed balance and steady occupancy, then finds the maximum by golden-section search in high-precision arithmetic. It asserts that the maximum agrees with the formula for five sets of densities and coefficients, and that the rate vanishes at np = ni². It also asserts the closed form of the rate, the half-rate width, the loss for a trap at Ei, and the equality of the two emission rates at the best level in an empty region. For the silicon-like example the best level is 59.5 meV above Ei in all three carrier situations, while the half-rate distance grows from 34 to 420 meV. In the depletion approximation with field-free emission, the generation summed over a reverse-biased junction peaks at the same level, with a leakage of 0.155 nA/cm² against 0.033 nA/cm² for a trap at Ei. The last part sizes neglected effects; the Poole-Frenkel effect at the peak field of the depletion approximation moves the best level by about 16 meV.

## Check in Python

```python
"""Most effective Shockley-Read-Hall trap level.

Result under test: at fixed n, p, Cn, Cp the net rate |R| through a trap is
largest at  Et = Ei + (kT/2) ln(Cp/Cn),  Ei = intrinsic Fermi level.
n, p: carrier densities (cm^-3); Cn, Cp: capture coefficients (cm^3/s);
Nt: trap density (cm^-3); energies in eV, counted from midgap.
Rates are built from capture, detailed balance and steady occupancy, then
maximized numerically; the derived formulas are compared with that.
High precision is used because the maximum can be extremely flat.
"""
from functools import lru_cache
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq

mp.mp.dps = 40
GAP, MASS_N, MASS_P = 1.12, 1.08, 0.81      # rough silicon values
NT, CN, CP, T0 = 1e12, 1e-9, 1e-7, 300.0
K_EV = sc.k / sc.e


@lru_cache(maxsize=None)
def bands(temp):
    """kT (eV) and effective densities of states (cm^-3)."""
    def dos(mass):
        root = 2 * np.pi * mass * sc.m_e * sc.k * temp / sc.h**2
        return 2 * root**1.5 * 1e-6
    return mp.mpf(K_EV * temp), mp.mpf(dos(MASS_N)), mp.mpf(dos(MASS_P))


@lru_cache(maxsize=None)
def equilibrium(fermi, temp):
    kt, nc, nv = bands(temp)
    return (nc * mp.exp((fermi - GAP / 2) / kt),
            nv * mp.exp((-GAP / 2 - fermi) / kt))


def traffic(level, n, p, cn=CN, cp=CP, temp=T0, weight=1, lift_n=1, lift_p=1):
    """Electron flow, hole flow (cm^-3 s^-1), occupancy, emission rates.

    weight: statistical weight of empty state over that of filled state.
    lift_n, lift_p: field enhancement of the emission rates.
    """
    kt = bands(temp)[0]
    fermi = 0.1                              # any equilibrium state will do
    n_eq, p_eq = equilibrium(fermi, temp)
    f_eq = 1 / (1 + weight * mp.exp((level - fermi) / kt))
    emit_n = lift_n * cn * n_eq * (1 - f_eq) / f_eq
    emit_p = lift_p * cp * p_eq * f_eq / (1 - f_eq)
    filling, emptying = cn * n + emit_p, emit_n + cp * p
    f = filling / (filling + emptying)
    flow_n = NT * (cn * n * (1 - f) - emit_n * f)
    flow_p = NT * (cp * p * f - emit_p * (1 - f))
    return flow_n, flow_p, f, emit_n, emit_p


def best_level(strength, low=-0.45, high=0.45, steps=60):
    """Golden-section search for the level of largest strength."""
    g = (mp.sqrt(5) - 1) / 2
    a, b = mp.mpf(low), mp.mpf(high)
    c, d = b - g * (b - a), a + g * (b - a)
    fc, fd = strength(c), strength(d)
    for _ in range(steps):
        if fc > fd:
            b, d, fd = d, c, fc
            c = b - g * (b - a)
            fc = strength(c)
        else:
            a, c, fc = c, d, fd
            d = a + g * (b - a)
            fd = strength(d)
    return (a + b) / 2


def intrinsic_level(temp):
    return brentq(lambda e: float(mp.log(equilibrium(e, temp)[0]
                                         / equilibrium(e, temp)[1])),
                  -0.3, 0.3, xtol=1e-15)


kt, nc, nv = bands(T0)
ei = intrinsic_level(T0)
n_ref, p_ref = equilibrium(0.1, T0)
ni = mp.sqrt(n_ref * p_ref)
x0 = mp.log(CP / CN) / 2
shift = kt * x0
best = ei + shift


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {float(value):{form}} {unit}".rstrip())


# Position of the maximum for varied densities and coefficients
for n, p, cn, cp in [(0, 0, 1e-9, 1e-7), (1e12, 1e12, 1e-7, 1e-9),
                     (1e13, 1e16, 1e-10, 1e-6), (1e17, 1e9, 1e-6, 1e-10),
                     (1e5, 1e8, 3e-8, 3e-8)]:
    found = best_level(lambda e: abs(traffic(e, n, p, cn, cp)[0]))
    assert abs(found - ei - kt / 2 * mp.log(cp / cn)) < 1e-9

# At np = ni^2 no level gives a net rate
for e in (-0.3, 0.0, 0.06, 0.3):
    flow = traffic(e, 1000 * ni, ni / 1000)[0]
    assert abs(flow) < 1e-20 * NT * CN * 1000 * ni

show("Temperature", T0, "K")
show("Gap", GAP, "eV")
show("Density-of-states mass, electrons", MASS_N, "m0")
show("Density-of-states mass, holes", MASS_P, "m0")
show("Trap density Nt", NT, "cm^-3")
show("Cn", CN, "cm^3/s")
show("Cp", CP, "cm^3/s")
show("kT", 1000 * kt, "meV")
show("Nc", nc, "cm^-3")
show("Nv", nv, "cm^-3")
show("Intrinsic density ni", ni, "cm^-3")
show("Ei from midgap", 1000 * ei, "meV", ".2f")
show("x0 = ln(Cp/Cn)/2", x0)
show("Best level above Ei, formula", 1000 * shift, "meV", ".2f")
show("Best level from midgap", 1000 * best, "meV", ".2f")

# Three situations: closed form, position, width, and loss at Ei
cases = [("depleted", 0.0, 0.0), ("n=p=1e12 cm^-3", 1e12, 1e12),
         ("neutral p-type, n=1e13, p=1e16 cm^-3", 1e13, 1e16)]
for name, n, p in cases:
    load = n * mp.sqrt(CN / CP) + p * mp.sqrt(CP / CN)
    for e in np.linspace(-0.4, 0.4, 9):
        closed = (NT * mp.sqrt(CN * CP) * (n * p - ni**2)
                  / (load + 2 * ni * mp.cosh((e - ei) / kt - x0)))
        flow_n, flow_p = traffic(e, n, p)[:2]
        assert abs(flow_n / closed - 1) < 1e-10
        assert abs(flow_n / flow_p - 1) < 1e-15
    found = best_level(lambda e: abs(traffic(e, n, p)[0]))
    assert abs(found - best) < 1e-9
    top = abs(traffic(best, n, p)[0])
    half = brentq(lambda d: float(abs(traffic(best + d, n, p)[0]) / top) - 0.5,
                  0.001, 0.49)
    assert abs(half / (kt * mp.acosh(2 + load / (2 * ni))) - 1) < 1e-8
    ratio = abs(traffic(ei, n, p)[0]) / top
    assert abs(ratio / ((load + 2 * ni) / (load + 2 * ni * mp.cosh(x0)))
               - 1) < 1e-10
    print(f"Case {name}:")
    show("  best level above Ei, numerical", 1000 * (found - ei), "meV", ".2f")
    show("  largest |R|", top, "cm^-3 s^-1")
    show("  half-rate distance from best level", 1000 * half, "meV", ".1f")
    show("  1 - |R(Ei)|/|R(best)|", 1 - ratio)

# Equal emission rates and half filling in the depleted region
_, _, filled, emit_n, emit_p = traffic(best, 0, 0)
assert abs(emit_n / emit_p - 1) < 1e-10
assert abs(emit_n / (ni * mp.sqrt(CN * CP)) - 1) < 1e-10
assert abs(filled - 0.5) < 1e-10
_, _, filled_i, emit_n_i, emit_p_i = traffic(ei, 0, 0)
show("Emission rate at best level, electrons", emit_n, "1/s")
show("Emission rate at best level, holes", emit_p, "1/s")
show("Emission rate at Ei, electrons", emit_n_i, "1/s")
show("Emission rate at Ei, holes", emit_p_i, "1/s")
show("Depleted occupancy at best level", filled)
show("Depleted occupancy at Ei", filled_i)

# Whole n+p junction, depletion layer on the p side. Depletion approximation:
# electrons spilling over from the n+ side, which raise the field right at the
# junction, are left out of the field.
ACCEPTORS, DONORS, DROP, EPS_R = 1e16, 1e19, 2.0, 11.7
built_in = kt * mp.log(ACCEPTORS * DONORS / ni**2)
reverse = DROP - built_in
eps = EPS_R * sc.epsilon_0
field = np.sqrt(2 * sc.e * ACCEPTORS * 1e6 * DROP / eps)      # V/m
width_cm = 100 * 2 * DROP / field


def profile(points):
    """Carrier densities from the p-side edge to the metallurgical junction."""
    result = []
    for i in range(points):
        bend = DROP * ((i + 0.5) / points)**2
        p = ACCEPTORS * mp.exp(-bend / kt)
        result.append((ni**2 * mp.exp(-reverse / kt) / p, p))
    return result


def leakage(level, places):
    total = sum(-traffic(level, n, p)[0] for n, p in places)
    return sc.e * width_cm * total / len(places)               # A/cm^2


coarse, fine = profile(250), profile(1000)
found = best_level(lambda e: leakage(e, coarse))
assert abs(found - best) < 1e-9
leak_best, leak_i = leakage(best, fine), leakage(ei, fine)
assert abs(leakage(best, coarse) / leak_best - 1) < 0.01
full = sc.e * width_cm * abs(traffic(best, 0, 0)[0])
show("Junction acceptor density", ACCEPTORS, "cm^-3")
show("Junction donor density", DONORS, "cm^-3")
show("Total potential drop", DROP, "V")
show("Reverse bias", reverse, "V", ".3f")
show("Depletion width", width_cm * 1e7, "nm", ".0f")
show("Peak field, depletion approximation", field * 1e-8, "MV/cm")
show("Junction: best level above Ei", 1000 * (found - ei), "meV", ".2f")
show("Leakage, trap at best level", leak_best * 1e9, "nA/cm^2")
show("Leakage, trap at Ei", leak_i * 1e9, "nA/cm^2")
show("Leakage if whole layer were empty", full * 1e9, "nA/cm^2")

# Neglected effects; field effects use the peak field in an empty region
lowering = np.sqrt(sc.e * field / (np.pi * eps))              # eV
gamma = lowering / float(kt)
boost = 0.5 + 0.5 * quad(lambda c: np.exp(gamma * np.sqrt(c)), 0, 1)[0]
pf = best_level(lambda e: abs(traffic(e, 0, 0, lift_p=boost)[0])) - best
assert abs(pf - kt / 2 * mp.log(boost)) < 1e-9


def tunnel(depth, mass):
    """Rough WKB emission factor, triangular barrier of given depth (eV).

    The size depends strongly on the tunnelling model, and the resulting move
    of the best level depends on the masses, even in sign.
    """
    a = depth / float(kt)
    b = (4 / 3 * np.sqrt(2 * mass * sc.m_e * (depth * sc.e)**3)
         / (sc.e * sc.hbar * field))
    return 1 + a * quad(lambda u: np.exp(a * u - b * u**1.5), 0, 1,
                        epsabs=1e-13, epsrel=1e-11, limit=200)[0]


def tunnel_rate(e):
    return abs(traffic(e, 0, 0, lift_n=tunnel(GAP / 2 - float(e), 0.26),
                       lift_p=tunnel(GAP / 2 + float(e), 0.37))[0])


tat = best_level(tunnel_rate, steps=35) - best
tat_gain = tunnel_rate(best) / abs(traffic(best, 0, 0)[0])
spin = best_level(lambda e: abs(traffic(e, 0, 0, weight=2)[0])) - best
assert abs(spin + kt * mp.log(2)) < 1e-9
slope = best_level(lambda e: abs(traffic(
    e, 0, 0, cp=CP * mp.mpf(10)**((best - e) / 0.5))[0])) - best
hot = best_level(lambda e: abs(traffic(e, 0, 0, temp=400.0)[0]))
hot -= intrinsic_level(400.0)
assert abs(hot - bands(400.0)[0] * x0) < 1e-9
trap_rate = traffic(best, 1e13, 1e16)[0] / 1e13
show("Poole-Frenkel lowering at peak field", 1000 * lowering, "meV", ".1f")
show("Poole-Frenkel hole emission factor", boost)
show("Poole-Frenkel move of best level", 1000 * pf, "meV", ".1f")
show("Tunnelling factor on depleted rate, rough WKB", tat_gain)
show("Tunnelling move of best level", 1000 * tat, "meV", ".2f")
show("State weight 2: move of best level", 1000 * spin, "meV", ".1f")
show("Cp tenfold per 0.5 eV: move of best level", 1000 * slope, "meV", ".2f")
show("Best level above Ei at 400 K", 1000 * hot, "meV", ".1f")
show("Band filling p/Nv in neutral region", 1e16 / nv)
show("Peak field / rough breakdown field 0.4 MV/cm", field * 1e-8 / 0.4)
show("Neutral region: trap rate per electron", trap_rate, "1/s")
show("Radiative, rough B=5e-15 cm^3/s", 5e-15 * 1e16, "1/s")
show("Auger, rough C=1e-31 cm^6/s", 1e-31 * 1e16**2, "1/s")
print("all good")
```

Running it gives:

```
Temperature: 300 K
Gap: 1.12 eV
Density-of-states mass, electrons: 1.08 m0
Density-of-states mass, holes: 0.81 m0
Trap density Nt: 1e+12 cm^-3
Cn: 1e-09 cm^3/s
Cp: 1e-07 cm^3/s
kT: 25.85 meV
Nc: 2.816e+19 cm^-3
Nv: 1.829e+19 cm^-3
Intrinsic density ni: 8.88e+09 cm^-3
Ei from midgap: -5.58 meV
x0 = ln(Cp/Cn)/2: 2.303
Best level above Ei, formula: 59.53 meV
Best level from midgap: 53.95 meV
Case depleted:
  best level above Ei, numerical: 59.53 meV
  largest |R|: 4.44e+13 cm^-3 s^-1
  half-rate distance from best level: 34.0 meV
  1 - |R(Ei)|/|R(best)|: 0.802
Case n=p=1e12 cm^-3:
  best level above Ei, numerical: 59.53 meV
  largest |R|: 9.883e+14 cm^-3 s^-1
  half-rate distance from best level: 182.0 meV
  1 - |R(Ei)|/|R(best)|: 0.007059
Case neutral p-type, n=1e13, p=1e16 cm^-3:
  best level above Ei, numerical: 59.53 meV
  largest |R|: 1e+16 cm^-3 s^-1
  half-rate distance from best level: 419.8 meV
  1 - |R(Ei)|/|R(best)|: 7.193e-07
Emission rate at best level, electrons: 88.8 1/s
Emission rate at best level, holes: 88.8 1/s
Emission rate at Ei, electrons: 8.88 1/s
Emission rate at Ei, holes: 888 1/s
Depleted occupancy at best level: 0.5
Depleted occupancy at Ei: 0.9901
Junction acceptor density: 1e+16 cm^-3
Junction donor density: 1e+19 cm^-3
Total potential drop: 2 V
Reverse bias: 1.101 V
Depletion width: 509 nm
Peak field, depletion approximation: 0.07865 MV/cm
Junction: best level above Ei: 59.53 meV
Leakage, trap at best level: 0.1554 nA/cm^2
Leakage, trap at Ei: 0.03335 nA/cm^2
Leakage if whole layer were empty: 0.3618 nA/cm^2
Poole-Frenkel lowering at peak field: 62.2 meV
Poole-Frenkel hole emission factor: 3.368
Poole-Frenkel move of best level: 15.7 meV
Tunnelling factor on depleted rate, rough WKB: 1.921
Tunnelling move of best level: -1.14 meV
State weight 2: move of best level: -17.9 meV
Cp tenfold per 0.5 eV: move of best level: -1.37 meV
Best level above Ei at 400 K: 79.4 meV
Band filling p/Nv in neutral region: 0.0005466
Peak field / rough breakdown field 0.4 MV/cm: 0.1966
Neutral region: trap rate per electron: 1000 1/s
Radiative, rough B=5e-15 cm^3/s: 50 1/s
Auger, rough C=1e-31 cm^6/s: 10 1/s
all good
```
